# Radix-4 Booth recoding of a two's complement multiplier

## Premises and conventions

1. The word length $n$ is even and $n\ge 2$. The multiplier $B$ is stored in the bits $b_0,b_1,\dots,b_{n-1}$, each equal to 0 or 1. Bit $b_0$ is the least significant.
2. The word is read in two's complement:
$$B=-b_{n-1}2^{n-1}+\sum_{k=0}^{n-2}b_k2^k .\qquad (1)$$
3. The multiplicand $A$ is an $n$-bit two's complement integer as well, so $-2^{n-1}\le A\le 2^{n-1}-1$.
4. A bit $b_{-1}=0$ is appended to the right of $b_0$. It is a constant and is not stored.
5. A partial product is a signed integer multiple of $A$, weighted by a power of 4. A sum without terms is zero.

**To be shown.** With the digits
$$d_i=b_{2i-1}+b_{2i}-2b_{2i+1},\qquad i=0,1,\dots,\tfrac n2-1,\qquad (2)$$
the multiplier and the product are
$$B=\sum_{i=0}^{n/2-1}d_i4^i,\qquad AB=\sum_{i=0}^{n/2-1}(d_iA)\,4^i,\qquad d_i\in\{-2,-1,0,1,2\}.\qquad (3)$$
Thus $n/2$ partial products suffice.

## Step 1: Split the digit sum

Call the digit sum $S$. Inserting (2) and separating the three terms gives
$$S=\sum_{i=0}^{n/2-1}b_{2i-1}4^i+\sum_{i=0}^{n/2-1}b_{2i}4^i-2\sum_{i=0}^{n/2-1}b_{2i+1}4^i .\qquad (4)$$
The sums are finite, so this is a rearrangement of finitely many integers.

The second sum contains every even-numbered bit once. Since $4^i=2^{2i}$, each of these bits already has the weight that (1) assigns to it. The first and third sums contain the odd-numbered bits and must be combined.

## Step 2: Shift the index of the first sum

The term $i=0$ of the first sum is $b_{-1}=0$. In the remaining terms set $i=j+1$. Then $2i-1=2j+1$, and $j$ runs from 0 to $n/2-2$:
$$\sum_{i=0}^{n/2-1}b_{2i-1}4^i=\sum_{j=0}^{n/2-2}b_{2j+1}4^{j+1}.\qquad (5)$$
Every odd-numbered bit except $b_{n-1}$ appears here. For $n=2$ the right side has no terms.

## Step 3: Combine the odd-numbered bits

In the third sum of (4), separate the term $i=n/2-1$, which contains $b_{n-1}$:
$$-2\sum_{i=0}^{n/2-1}b_{2i+1}4^i=-2\sum_{j=0}^{n/2-2}b_{2j+1}4^j-2b_{n-1}4^{n/2-1}.$$
Adding (5) gives each bit $b_{2j+1}$ with $j\le n/2-2$ the total weight
$$4^{j+1}-2\cdot4^j=(4-2)\,4^j=2^{2j+1}.\qquad (6)$$
This is its weight in (1). The top bit has no partner in (5) and keeps the weight
$$-2\cdot4^{n/2-1}=-2\cdot2^{n-2}=-2^{n-1},$$
which is the negative weight of the sign bit in (1).

## Step 4: Collect the terms

Equation (4) has become
$$S=\sum_{i=0}^{n/2-1}b_{2i}2^{2i}+\sum_{j=0}^{n/2-2}b_{2j+1}2^{2j+1}-b_{n-1}2^{n-1}.$$
The even indexes run from 0 to $n-2$ and the odd indexes in the second sum run from 1 to $n-3$. Together they cover each $k$ from 0 to $n-2$ once. Hence
$$S=\sum_{k=0}^{n-2}b_k2^k-b_{n-1}2^{n-1}=B .$$
This proves the first equation in (3). Multiplying both sides by $A$ and using the distributive law proves the second.

## Step 5: Determine the digit set

Each digit depends on three bits, which have eight combinations. Equation (2) gives:

| $b_{2i+1}$ | $b_{2i}$ | $b_{2i-1}$ | $d_i$ | partial product before weighting |
|---|---|---|---|---|
| 0 | 0 | 0 | 0 | $0$ |
| 0 | 0 | 1 | 1 | $A$ |
| 0 | 1 | 0 | 1 | $A$ |
| 0 | 1 | 1 | 2 | $A$ doubled |
| 1 | 0 | 0 | −2 | $-A$ doubled |
| 1 | 0 | 1 | −1 | $-A$ |
| 1 | 1 | 0 | −1 | $-A$ |
| 1 | 1 | 1 | 0 | $0$ |

The digits therefore lie in $\{-2,-1,0,1,2\}$. There is one digit for each $i$ from 0 to $n/2-1$, which makes $n/2$ partial products.

## Step 6: Check the identity by transfers between digits

Grouping the bits in pairs without recoding gives the digits $e_i=b_{2i}+2b_{2i+1}$, which range from 0 to 3. From (2),
$$d_i=e_i-4b_{2i+1}+b_{2i-1}.$$
If $b_{2i+1}=1$, the recoding subtracts 4 at position $i$ and adds 1 at position $i+1$. These changes cancel because $4\cdot4^i=4^{i+1}$. Summed over all positions, what remains is the two ends:
$$\sum_{i=0}^{n/2-1}(d_i-e_i)4^i=\sum_{i=0}^{n/2-1}\left(b_{2i-1}4^i-b_{2i+1}4^{i+1}\right)=b_{-1}-b_{n-1}4^{n/2}=-b_{n-1}2^n.\qquad (7)$$
The pair digits represent the word read as an unsigned integer:
$$\sum_{i=0}^{n/2-1}e_i4^i=\sum_{k=0}^{n-1}b_k2^k=B+b_{n-1}2^n.$$
The last equality holds because changing the weight of $b_{n-1}$ from $-2^{n-1}$ to $2^{n-1}$ adds $b_{n-1}2^n$. Adding (7) gives $\sum_i d_i4^i=B$, in agreement with Step 4.

## Step 7: Form the multiples in a datapath

The magnitudes $|d_i|$ are 0, 1 and 2. The multiple $|d_i|A$ is therefore zero, $A$, or $A$ shifted left by one place. From premise 3,
$$-2^n\le |d_i|A\le 2^n-2,$$
so it fits in a two's complement word of $n+1$ bits.

For a negative digit the multiple must be negated. Let $Y$ be an $m$-bit two's complement integer with bits $y_k$, and let $\overline Y$ be the integer whose bits are $1-y_k$. Then
$$\overline Y=-(1-y_{m-1})2^{m-1}+\sum_{k=0}^{m-2}(1-y_k)2^k=-Y-2^{m-1}+(2^{m-1}-1)=-Y-1.\qquad (8)$$
Hence $-Y=\overline Y+1$. Define $s_i=1$ for $d_i<0$ and $s_i=0$ otherwise. Let $P_i$ be the word $|d_i|A$, with all $n+1$ bits inverted if $s_i=1$. Then
$$d_iA=P_i+s_i,\qquad AB=\sum_{i=0}^{n/2-1}(P_i+s_i)4^i.\qquad (9)$$

The count $n/2$ refers to the signed multiples $d_iA$. In the bit array, $s_i$ has weight $4^i=2^{2i}$ and belongs in column $2i$. Word $P_{i+1}$ starts at column $2i+2$, so $s_i$ can occupy an empty place to the right of that word. The last bit, $s_{n/2-1}$, has no following word. It lies in column $n-2$, which all $n/2$ words cross because $P_i$ covers columns $2i$ to $2i+n$. That column therefore holds $n/2+1$ bits.

The words are sign-extended to $2n$ bits and added modulo $2^{2n}$. Premises 1 to 3 give $|AB|\le2^{2n-2}$, and this lies within the signed range of $2n$ bits. The result modulo $2^{2n}$ therefore determines $AB$ uniquely.

## Step 8: Show that fewer digits do not suffice

Consider $m$ digits from the same set with weights $4^0,\dots,4^{m-1}$, where $m\le n/2-1$. The geometric series bounds the magnitude of their sum by
$$\sum_{i=0}^{m-1}2\cdot4^i=\frac{2(4^m-1)}{3}<4^m\le4^{n/2-1}=2^{n-2}<2^{n-1}.\qquad (10)$$
The multiplier $B=-2^{n-1}$ is then out of reach. For this digit set and these weights, $n/2$ is the smallest number of digits that represents every $n$-bit multiplier.

## Step 9: Obtain the bits of a given integer

For $0\le k\le n-1$, write (1) as $B=2^kQ_k+r_k$ with
$$Q_k=-b_{n-1}2^{n-1-k}+\sum_{j=k}^{n-2}b_j2^{j-k},\qquad r_k=\sum_{j=0}^{k-1}b_j2^j .$$
Since $0\le r_k\le2^k-1$, the integer $Q_k$ equals $\lfloor B/2^k\rfloor$, where the brackets denote rounding down. For $k\le n-2$, separating the term $j=k$ gives $Q_k=b_k+2Q_{k+1}$. Therefore
$$b_k=\left\lfloor\frac{B}{2^k}\right\rfloor-2\left\lfloor\frac{B}{2^{k+1}}\right\rfloor .\qquad (11)$$
For $k=n-1$ the first term is $Q_{n-1}=-b_{n-1}$. By (1), $B$ is negative precisely when $b_{n-1}=1$, and $|B|<2^n$, so $\lfloor B/2^n\rfloor=-b_{n-1}$. The right side of (11) is then $-b_{n-1}+2b_{n-1}=b_{n-1}$. Equation (11) thus holds for all stored bits.

## Numerical illustration: a 32-bit signed integer multiplier

The given operands are

- multiplicand $A$ = 4321,
- multiplier $B$ = −1234567890.

Both lie between $-2^{31}$ and $2^{31}-1$. Equation (11) supplies the bits and equation (2) the digits. The last column is the partial product before its weight $4^i$ is applied.

| $i$ | $b_{2i+1}$ | $b_{2i}$ | $b_{2i-1}$ | $d_i$ | $d_iA$ |
|---|---|---|---|---|---|
| 0 | 1 | 0 | 0 | -2 | -8642 |
| 1 | 1 | 1 | 1 | 0 | 0 |
| 2 | 1 | 0 | 1 | -1 | -4321 |
| 3 | 0 | 0 | 1 | 1 | 4321 |
| 4 | 0 | 1 | 0 | 1 | 4321 |
| 5 | 1 | 1 | 0 | -1 | -4321 |
| 6 | 1 | 1 | 1 | 0 | 0 |
| 7 | 1 | 1 | 1 | 0 | 0 |
| 8 | 0 | 1 | 1 | 2 | 8642 |
| 9 | 1 | 0 | 0 | -2 | -8642 |
| 10 | 1 | 0 | 1 | -1 | -4321 |
| 11 | 0 | 1 | 1 | 2 | 8642 |
| 12 | 1 | 0 | 0 | -2 | -8642 |
| 13 | 0 | 1 | 1 | 2 | 8642 |
| 14 | 1 | 1 | 0 | -1 | -4321 |
| 15 | 1 | 0 | 1 | -1 | -4321 |

**Recovering the multiplier.** Split the digit sum into its lower and upper halves:
$$L=\sum_{i=0}^{7}d_i4^i,\qquad H=\sum_{i=8}^{15}d_i4^{i-8},\qquad B=4^8H+L .$$
The table gives $L$ = −722 and $H$ = −18838. With $4^8$ = 65536, the sum $4^8H+L$ is −1.23456789 × 10⁹, which equals the given multiplier.

**Forming a negative row.** The digit $d_0$ is negative, so $s_0=1$. The word $|d_0|A$ is 8642. By (8), inverting its bits gives $P_0$ = −8643. Adding $s_0$ gives −8642, the entry in the first row of the table.

**Product.** Weighting and adding the partial products gives
$$AB=4^8(HA)+LA,$$
whose value is −5.33456785 × 10¹². This equals the direct product of the two operands. The 32-bit multiplier has used 16 partial products, each with a digit from $-2$ to $2$.